## Appendix: Coordination numbers and pair energy of liquid Mg–Sn from activity data

### 1. Model and conventions

Let A = Mg and B = Sn, with mole fractions $x_A$ and $x_B$ and pure liquids as reference states. The amounts of nearest-neighbour pairs obey

$$Z_A n_A = 2n_{AA}+n_{AB},\qquad Z_B n_B = 2n_{BB}+n_{AB},$$

where $Z_A$ and $Z_B$ are constant coordination numbers. Pair fractions $X_{ij}$ are the $n_{ij}$ divided by the total amount of pairs. The coordination-equivalent fractions are

$$Y_A=\frac{Z_Ax_A}{Z_Ax_A+Z_Bx_B}=X_{AA}+\tfrac12X_{AB},\qquad Y_B=1-Y_A .$$

The exchange AA + BB = 2AB has a molar Gibbs energy $\Delta g$ that is independent of composition; $\theta=\Delta g/RT$. The Gibbs energy of mixing is

$$\frac{G}{RT}=\sum_i n_i\ln x_i+n_{AA}\ln\frac{X_{AA}}{Y_A^2}+n_{BB}\ln\frac{X_{BB}}{Y_B^2}+n_{AB}\ln\frac{X_{AB}}{2Y_AY_B}+\frac{n_{AB}}{2}\theta .$$

Setting its derivative with respect to $n_{AB}$ to zero gives $X_{AB}^2/(X_{AA}X_{BB})=4e^{-\theta}$. Inserting $X_{AA}=Y_A-X_{AB}/2$ and $X_{BB}=Y_B-X_{AB}/2$ turns this into

$$(e^{\theta}-1)X_{AB}^2+2X_{AB}-4Y_AY_B=0,$$

whose root between 0 and 1 is

$$X_{AB}=\frac{4Y_AY_B}{1+s},\qquad s=\sqrt{1+4Y_AY_B(e^{\theta}-1)} .$$

Differentiating $G/RT$ with respect to $n_A$ at fixed $n_B$ and $n_{AB}$ gives the activity:

$$\ln a_A=\ln x_A+\frac{Z_A}{2}\ln\frac{X_{AA}}{Y_A^2} .$$

The corresponding expression for B follows by exchanging the labels. Activity coefficients are defined by $\gamma_i=a_i/x_i$.

At fixed $\theta$, $dX_{AB}/d(Y_AY_B)=2/s>0$. The AB pair fraction is therefore largest at $Y_A=Y_B=1/2$, which is the composition $x_B^*=Z_A/(Z_A+Z_B)$.

### 2. Problem

A cell has pure liquid Mg as one electrode, liquid Mg–Sn as the other, and an electrolyte that conducts by Mg²⁺ ions. Its emf is $E=-(RT/2F)\ln a_A$. The excess emf is $E^{x}=E+(RT/2F)\ln x_A=-(RT/2F)\ln\gamma_A$.

The following values at 1073 K were made for this exercise and rounded as data are. The uncertainties are standard uncertainties of independent errors; temperature and composition are taken as free of error.

| Quantity | Value | Uncertainty |
|---|---:|---:|
| $E^{x}$ extrapolated to $x_A\to0$ | 155.5 mV | 0.5 mV |
| $-\ln\gamma_B$ extrapolated to $x_B\to0$ | 6.73 | 0.03 |
| $E$ at $x_A=$ 0.60 | 94.0 mV | 0.5 mV |

Find $\Delta g$, $Z_A$, $Z_B$ and the composition of maximum order, with their uncertainties.

### 3. Inversion

Write $\eta=Y_A-Y_B$. The closed solution gives

$$L(\theta,Y_A)\equiv\ln\frac{X_{AA}}{Y_A^2}=\ln\frac{s+\eta}{Y_A(1+s)},\qquad \ln\gamma_A=\frac{Z_A}{2}L .$$

For $Y_A\to0$, $s+\eta\to2Y_Ae^{\theta}$ to first order in $Y_A$ and $1+s\to2$, so $L\to\theta$. With the same limit for B,

$$\lambda_A\equiv\ln\gamma_A^{\infty}=\frac{Z_A\theta}{2},\qquad \lambda_B\equiv\ln\gamma_B^{\infty}=\frac{Z_B\theta}{2}.$$

Their ratio is $Z_A/Z_B$, so the data determine $Y_A$ before $\theta$ is known:

$$Y_A=\frac{\lambda_Ax_A}{\lambda_Ax_A+\lambda_Bx_B},\qquad x_B^*=\frac{\lambda_A}{\lambda_A+\lambda_B}.$$

Let $m=\ln\gamma_A$ at the third composition and $r=m/\lambda_A$. Dividing the two expressions for Mg removes $Z_A$ and leaves one equation for $\theta$:

$$L(\theta,Y_A)=r\theta .$$

To count its nonzero roots, use $s^2-\eta^2=4Y_AY_Be^{\theta}$, which gives

$$L_\theta\equiv\frac{\partial L}{\partial\theta}=\frac{Y_B(s-\eta)}{s(1+s)} .$$

For $\eta<0$ this decreases as $s$, and hence $\theta$, increases. It tends to 1 for $\theta\to-\infty$ and equals $Y_B^2$ at $\theta=0$. Since $L(0,Y_A)=0$, $L/\theta$ is the mean of $L_\theta$ between $\theta$ and 0 and also decreases with $\theta$. Exactly one nonzero root therefore exists for $Y_B^2<r<1$, and it is negative.

The data give:

- $\lambda_A=$ −3.363, $\lambda_B=$ −6.73 and $m=$ −1.522
- $Y_A=$ 0.4285, hence $\eta<0$
- $r=$ 0.4526, which lies between $Y_B^2=$ 0.3267 and 1

The root is $\theta=$ −2.232. Then $\Delta g=RT\theta$, $Z_A=2\lambda_A/\theta$ and $Z_B=2\lambda_B/\theta$.

### 4. Propagation of errors

Let $\varepsilon_A$, $\varepsilon_B$ and $\varepsilon_m$ be the small relative errors of $\lambda_A$, $\lambda_B$ and $m$. From the expression for $Y_A$,

$$d\ln Y_A=Y_B(\varepsilon_A-\varepsilon_B).$$

Differentiating $L$ at fixed $\theta$ and eliminating $e^{\theta}$ in favour of $s$ gives $\partial L/\partial\ln Y_A=(1-s)/s$. The differential of $L=r\theta$ is then

$$L_\theta\,d\theta+B(\varepsilon_A-\varepsilon_B)=r\,d\theta+L(\varepsilon_m-\varepsilon_A),\qquad B=\frac{Y_B(1-s)}{s}.$$

With $D=\theta(L_\theta-r)$ it follows that

$$\frac{d\theta}{\theta}=c_m\varepsilon_m+c_A\varepsilon_A+c_B\varepsilon_B,$$

$$c_m=\frac{L}{D},\qquad c_A=-\frac{L+B}{D},\qquad c_B=\frac{B}{D}.$$

The coefficients sum to zero: a common relative error in all three logarithms leaves $\theta$ unchanged and rescales both coordination numbers.

| Source | Relative uncertainty (%) | Coefficient | Contribution to $\theta$ (%) |
|---|---:|---:|---:|
| $m$ | 0.71 | 3.24 | 2.3 |
| $\lambda_A$ | 0.32 | 0.0994 | 0.032 |
| $\lambda_B$ | 0.45 | −3.34 | 1.5 |

To first order, independent contributions add in quadrature, so the relative uncertainty of $\theta$ is 2.7 %. For the coordination numbers the errors must be combined before squaring, because $\lambda_A$ and $\lambda_B$ also enter $\theta$:

$$\frac{dZ_A}{Z_A}=-c_m\varepsilon_m+(1-c_A)\varepsilon_A-c_B\varepsilon_B,$$

$$\frac{dZ_B}{Z_B}=-c_m\varepsilon_m-c_A\varepsilon_A+(1-c_B)\varepsilon_B .$$

For the ordering composition $\theta$ cancels:

$$dx_B^*=x_B^*(1-x_B^*)(\varepsilon_A-\varepsilon_B).$$

At that composition $s=e^{\theta/2}$, so the largest AB pair fraction and its error are

$$X_{AB}^*=\frac{1}{1+e^{\theta/2}},\qquad dX_{AB}^*=-\tfrac12X_{AB}^*(1-X_{AB}^*)\,d\theta .$$

### 5. Result

| Quantity | Inferred value | Standard uncertainty |
|---|---:|---:|
| $\Delta g$ (kJ/mol) | -19.9 | 0.5 |
| $Z_A$ (Mg) | 3.01 | 0.08 |
| $Z_B$ (Sn) | 6.03 | 0.18 |
| $x_B^*$ | 0.3332 | 0.0012 |
| $X_{AB}^*$ | 0.753 | 0.006 |

The integers $Z_A=3$ and $Z_B=6$ lie within one standard uncertainty of the inferred values. The emf at the third composition contributes most to the uncertainty of $\Delta g$.

The ordering composition has a smaller relative uncertainty than $\Delta g$, because it depends on the ratio $\lambda_A/\lambda_B$ and not on the root $\theta$. The product $Z_A\Delta g=2RT\lambda_A$ is likewise better determined than $\Delta g$: an error that makes $\Delta g$ more negative at fixed $\lambda_A$ lowers $Z_A$ in the same proportion.